**Numerical test of the R^(2γ) law for the nuclear size shift**

The program tests the leading small-radius shift of a Dirac s level, ΔE = (2γ/ξ) a² R^(2γ) F, with F = (1−γ+ξρ)/(1+γ+ξρ). Here ξ = Zα, γ = √(1−ξ²), R is the nuclear radius in reduced Compton wavelengths, a is the amplitude of the normalized point-nucleus state near the origin, and ρ is the ratio of small to large radial function at the surface. The reference values are numerical eigenvalues of the full Dirac problem, with mass and energy retained inside and outside the nucleus. The program asserts agreement in the exponent for Z = 40, 60, 80 and 100, and in the coefficient at Z = 80 for 1s with a sphere and a shell and for 2s with a sphere. It also asserts that the 1s error falls roughly in proportion to R, that the surface amplitudes change by the predicted factors, and that the surface identity for the energy difference holds. For Z = 80 and a uniform sphere of 7.00 fm, the output shows a 1s shift of 55.0 eV from the formula and 54.05 eV from the eigenvalue. The nonrelativistic formula gives 7.80 eV, and first-order perturbation theory with the leading point-nucleus density gives 69.6 eV.

## Program and output

```python
"""
Result under test: the finite-size shift of a Dirac s level is, for small R,
    shift = (2 gamma/xi) a^2 R^(2 gamma) F,
    F = (1 - gamma + xi rho)/(1 + gamma + xi rho).
Units hbar = m = c = 1 (length: reduced Compton wavelength of the electron).
xi    : Z times the fine-structure constant;  gamma = sqrt(1 - xi^2)
R     : nuclear radius (uniform sphere, or thin charged shell)
P, Q  : r times the large and small radial functions (kappa = -1)
a     : P -> a r^gamma at small r for the normalized point-nucleus state
rho   : Q/P at the surface from the interior equation without mass and energy
The formula is compared with numerical eigenvalues of the full Dirac problem.
"""
import numpy as np
from math import sqrt, exp, log, tan, gamma as gamma_function
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson

alpha = const.fine_structure
compton_fm = const.hbar / (const.m_e * const.c) * 1e15
mc2_ev = const.m_e * const.c**2 / const.e


def gam(xi):
    return sqrt(1 - xi * xi)


def point_energy(xi, n):
    s = n - 1 + gam(xi)
    return s / sqrt(s * s + xi * xi)


def interior(xi, shape, R, E):
    """P and Q at the surface from the power series in r/R; R=0: massless."""
    u0, u2 = (1.5 * xi, -0.5 * xi) if shape == "sphere" else (xi, 0.0)
    A, B = R * (E + 1) + u0, R * (E - 1) + u0
    p, q = np.zeros(50), np.zeros(50)
    p[1] = 1.0
    for k in range(2, 50):
        if k % 2 == 0:
            older = p[k - 3] if k >= 3 else 0.0
            q[k] = -(B * p[k - 1] + u2 * older) / (k + 1)
        else:
            older = q[k - 3] if k >= 3 else 0.0
            p[k] = (A * q[k - 1] + u2 * older) / (k - 1)
    return p.sum(), q.sum()


def surface_ratio(xi, shape):
    P, Q = interior(xi, shape, 0.0, 0.0)
    return Q / P


def exterior(xi, n, E, R, samples=None):
    """Decaying solution integrated inward to R in the variable log r."""
    E0 = point_energy(xi, n)
    r_max = 30 / sqrt((1 - E0) * (1 + E0))

    def rhs(t, y):
        r = exp(t)
        return [y[0] + (r * (E + 1) + xi) * y[1],
                -y[1] - (r * (E - 1) + xi) * y[0]]
    t_eval = None
    if samples:
        t_eval = np.linspace(log(r_max), log(R), samples)
    sol = solve_ivp(rhs, (log(r_max), log(R)),
                    [1.0, -sqrt((1 - E) / (1 + E))], method="DOP853",
                    rtol=1e-13, atol=1e-14, t_eval=t_eval)
    assert sol.success
    return sol.t, sol.y


def numerical_shift(xi, n, R, shape):
    """Eigenvalue of the full problem minus the point-nucleus energy."""
    E0 = point_energy(xi, n)

    def mismatch(d):
        y = exterior(xi, n, E0 + d, R)[1][:, -1]
        Pin, Qin = interior(xi, shape, R, E0 + d)
        return (y[0] * Qin - y[1] * Pin) / Pin
    d0, d1 = 0.0, 1e-3 * R
    f0, f1 = mismatch(d0), mismatch(d1)
    for _ in range(10):
        d2 = d1 - f1 * (d1 - d0) / (f1 - f0)
        if abs(d2 - d1) < 1e-7 * abs(d2):
            return d2
        d0, f0, d1 = d1, f1, d2
        f1 = mismatch(d1)
    raise RuntimeError("secant iteration did not converge")


def amplitude_squared(xi, n):
    """a^2 of the point-nucleus ns state from its terminating power series."""
    g, E = gam(xi), point_energy(xi, n)
    lam = sqrt((1 - E) * (1 + E))
    c = [np.array([1.0, -(1 - g) / xi])]
    for k in range(1, n + 1):
        p, q = c[-1]
        M = np.array([[g + k - 1, -xi], [xi, g + k + 1]])
        c.append(np.linalg.solve(M, [lam * p + (E + 1) * q,
                                     lam * q - (E - 1) * p]))
    assert np.max(np.abs(c[n])) < 1e-12      # series ends after n terms
    norm = sum(c[i] @ c[j] * gamma_function(2 * g + 1 + i + j)
               / (2 * lam)**(2 * g + 1 + i + j)
               for i in range(n) for j in range(n))
    return 1 / norm


def factor_F(xi, shape):
    g, rho = gam(xi), surface_ratio(xi, shape)
    return (1 - g + xi * rho) / (1 + g + xi * rho)


def formula_shift(xi, n, R, shape):
    g = gam(xi)
    return (2 * g / xi * amplitude_squared(xi, n) * R**(2 * g)
            * factor_F(xi, shape))


def closed_1s(xi, R, shape):
    g = gam(xi)
    return ((1 + g) / gamma_function(2 * g) * (2 * xi * R)**(2 * g)
            * factor_F(xi, shape))


Z = 80
xi = Z * alpha
g = gam(xi)
rho = surface_ratio(xi, "sphere")
F = factor_F(xi, "sphere")

# Interior ratio: closed form for the shell, direct integration for the sphere
assert abs(surface_ratio(xi, "shell") - (1 / tan(xi) - 1 / xi)) < 1e-12
riccati = solve_ivp(
    lambda x, y: -2 * y / x - xi * (3 - x * x) / 2 * (1 + y * y),
    (1e-5, 1.0), [-0.5 * xi * 1e-5], rtol=1e-10, atol=1e-13)
assert abs(riccati.y[0, -1] - rho) < 1e-7

# Closed 1s expression against the normalization by series
assert abs(closed_1s(xi, 0.01, "sphere")
           / formula_shift(xi, 1, 0.01, "sphere") - 1) < 1e-10

# Nonrelativistic limit (2/3) xi^4 <r^2> for both shapes
for shape, r2 in (("sphere", 0.6), ("shell", 1.0)):
    limit = 2 / 3 * 1e-12 * r2 * 0.01**2
    assert abs(closed_1s(1e-3, 0.01, shape) / limit - 1) < 1e-4

# Exponent from numerical eigenvalues; its own correction is of order R
exponents = []
for charge in (40, 60, 80, 100):
    x = charge * alpha
    big = numerical_shift(x, 1, 2e-3, "sphere")
    small = numerical_shift(x, 1, 1e-3, "sphere")
    slope = log(big / small) / log(2)
    assert abs(slope - 2 * gam(x)) < 5e-3
    exponents.append((charge, 2 * gam(x), slope))
    if charge == Z:
        shift_small = small

# Coefficient, and decrease of the error in proportion to R
R_small = 1e-3
dev_small = shift_small / closed_1s(xi, R_small, "sphere") - 1
dev_big = (numerical_shift(xi, 1, 1e-2, "sphere")
           / closed_1s(xi, 1e-2, "sphere") - 1)
assert abs(dev_small) < 4e-3
assert 7 < dev_big / dev_small < 13
dev_shell = (numerical_shift(xi, 1, R_small, "shell")
             / closed_1s(xi, R_small, "shell") - 1)
dev_2s = (numerical_shift(xi, 2, R_small, "sphere")
          / formula_shift(xi, 2, R_small, "sphere") - 1)
assert abs(dev_shell) < 4e-3 and abs(dev_2s) < 4e-3

# Finite change of the wave function at the surface
E0 = point_energy(xi, 1)
y_fin = exterior(xi, 1, E0 + shift_small, R_small)[1][:, -1]
y_pt = exterior(xi, 1, E0, R_small)[1][:, -1]
P_ratio = 2 * g / (1 + g + xi * rho)
Q_ratio = -xi * rho / (1 - g) * P_ratio
assert abs(y_fin[0] / y_pt[0] - P_ratio) < 5e-3
assert abs(y_fin[1] / y_pt[1] - Q_ratio) < 5e-3

# First-order perturbation theory with the point-nucleus density
a2 = amplitude_squared(xi, 1)


def first_order(R):
    bracket = 1 / (2 * g) - 1.5 / (2 * g + 1) + 0.5 / (2 * g + 3)
    return a2 * 2 * xi / (1 + g) * R**(2 * g) * bracket


def perturbation_integrand(x):
    r = R_small * x
    density = a2 * (1 + ((1 - g) / xi)**2) * r**(2 * g) * exp(-2 * xi * r)
    return xi * (1 / x - (3 - x * x) / 2) * density


direct = quad(perturbation_integrand, 0, 1, epsabs=0, epsrel=1e-9)[0]
assert abs(direct / first_order(R_small) - 1) < 3e-3

# Worked example
R_fm, R2_fm = 7.00, 7.01
R, R2 = R_fm / compton_fm, R2_fm / compton_fm
lead = closed_1s(xi, R, "sphere")
full = numerical_shift(xi, 1, R, "sphere")
full2 = numerical_shift(xi, 1, R2, "sphere")
nonrel = 0.4 * xi**4 * R**2
lead_2s = formula_shift(xi, 2, R, "sphere")
full_2s = numerical_shift(xi, 2, R, "sphere")
change_formula = 2 * g * lead * (R2 - R) / R
local_exponent = log(full2 / full) / log(R2 / R)
assert abs(lead / full - 1) < 0.04
assert abs(lead_2s / full_2s - 1) < 0.04
assert abs(change_formula / (full2 - full) - 1) < 0.06

# Exact surface identity for the energy difference, at the real radius
t, y = exterior(xi, 1, E0 + full, R, samples=6001)
r = np.exp(t)
P0 = r**g * np.exp(-xi * r)
Q0 = -(1 - g) / xi * P0
overlap = -simpson(r * (P0 * y[0] + Q0 * y[1]), x=t)
identity = (P0[-1] * y[1, -1] - Q0[-1] * y[0, -1]) / overlap
assert abs(identity / full - 1) < 1e-5

print(f"Nuclear charge number Z: {Z}")
print(f"xi = Z alpha: {xi:.6f}")
print(f"gamma: {g:.6f}")
print(f"Exponent 2 gamma: {2*g:.6f}")
print(f"Reduced Compton wavelength: {compton_fm:.4f} fm")
print(f"Electron rest energy: {mc2_ev:.2f} eV")
print(f"Nuclear radius R: {R_fm:.2f} fm")
print(f"R in reduced Compton wavelengths: {R:.6f}")
print(f"Surface ratio rho, sphere: {rho:.6f}")
print(f"Surface ratio rho, shell: {surface_ratio(xi, 'shell'):.6f}")
print(f"Factor F, sphere: {F:.6f}")
print(f"Factor F, shell: {factor_F(xi, 'shell'):.6f}")
print(f"(1+gamma)/Gamma(2 gamma): {(1+g)/gamma_function(2*g):.6f}")
print(f"(2 xi R)^(2 gamma): {(2*xi*R)**(2*g):.6e}")
print(f"1s shift, formula: {lead*mc2_ev:.3f} eV")
print(f"1s shift, numerical eigenvalue: {full*mc2_ev:.3f} eV")
print(f"1s formula/numerical - 1: {100*(lead/full-1):.2f} %")
print(f"1s shift, nonrelativistic: {nonrel*mc2_ev:.3f} eV")
print(f"1s formula/nonrelativistic: {lead/nonrel:.3f}")
print(f"1s shift, first order, leading: {first_order(R)*mc2_ev:.3f} eV")
print(f"First order/formula: {first_order(R)/lead:.4f}")
print(f"Limit of P(R)/P0(R): {P_ratio:.4f}")
print(f"Limit of Q(R)/Q0(R): {Q_ratio:.4f}")
print(f"Numerical P(R)/P0(R) at R=0.001: {y_fin[0]/y_pt[0]:.4f}")
print(f"Numerical Q(R)/Q0(R) at R=0.001: {y_fin[1]/y_pt[1]:.4f}")
print(f"2s shift, formula: {lead_2s*mc2_ev:.3f} eV")
print(f"2s shift, numerical eigenvalue: {full_2s*mc2_ev:.3f} eV")
print(f"2s/1s ratio of a^2: {amplitude_squared(xi, 2)/a2:.5f}")
print(f"Second radius: {R2_fm:.2f} fm")
print(f"1s change, formula: {change_formula*mc2_ev:.4f} eV")
print(f"1s change, numerical: {(full2-full)*mc2_ev:.4f} eV")
print(f"Numerical local exponent at 7 fm: {local_exponent:.4f}")
print(f"Surface identity/numerical shift - 1: {identity/full-1:.1e}")
print("Numerical/formula - 1 for Z=80, R in Compton units:")
print(f"  1s sphere, R=0.01: {100*dev_big:.4f} %")
print(f"  1s sphere, R=0.001: {100*dev_small:.4f} %")
print(f"  1s shell, R=0.001: {100*dev_shell:.4f} %")
print(f"  2s sphere, R=0.001: {100*dev_2s:.4f} %")
print("Exponent between R=0.001 and R=0.002 (Compton units):")
for charge, expected, slope in exponents:
    print(f"  Z={charge}: 2 gamma = {expected:.4f}, numerical {slope:.4f}")
print("PASS")
```

Output:

```
Nuclear charge number Z: 80
xi = Z alpha: 0.583788
gamma: 0.811906
Exponent 2 gamma: 1.623812
Reduced Compton wavelength: 386.1593 fm
Electron rest energy: 510998.95 eV
Nuclear radius R: 7.00 fm
R in reduced Compton wavelengths: 0.018127
Surface ratio rho, sphere: -0.242446
Surface ratio rho, shell: -0.199166
Factor F, sphere: 0.027872
Factor F, shell: 0.042358
(1+gamma)/Gamma(2 gamma): 2.021274
(2 xi R)^(2 gamma): 1.910366e-03
1s shift, formula: 54.997 eV
1s shift, numerical eigenvalue: 54.051 eV
1s formula/numerical - 1: 1.75 %
1s shift, nonrelativistic: 7.801 eV
1s formula/nonrelativistic: 7.050
1s shift, first order, leading: 69.612 eV
First order/formula: 1.2657
Limit of P(R)/P0(R): 0.9721
Limit of Q(R)/Q0(R): 0.7315
Numerical P(R)/P0(R) at R=0.001: 0.9718
Numerical Q(R)/Q0(R) at R=0.001: 0.7311
2s shift, formula: 9.410 eV
2s shift, numerical eigenvalue: 9.232 eV
2s/1s ratio of a^2: 0.17111
Second radius: 7.01 fm
1s change, formula: 0.1276 eV
1s change, numerical: 0.1241 eV
Numerical local exponent at 7 fm: 1.6063
Surface identity/numerical shift - 1: 6.1e-13
Numerical/formula - 1 for Z=80, R in Compton units:
  1s sphere, R=0.01: -0.9468 %
  1s sphere, R=0.001: -0.0939 %
  1s shell, R=0.001: -0.1199 %
  2s sphere, R=0.001: -0.1039 %
Exponent between R=0.001 and R=0.002 (Compton units):
  Z=40: 2 gamma = 1.9129, numerical 1.9123
  Z=60: 2 gamma = 1.7981, numerical 1.7972
  Z=80: 2 gamma = 1.6238, numerical 1.6225
  Z=100: 2 gamma = 1.3675, numerical 1.3652
PASS
```
